## Response of an extrinsic stacking fault to changed nitridation conditions

**Question.** A large extrinsic {111} stacking fault lies in a diamond-cubic model semiconductor whose surface is being nitrided in NH$_3$. The fault is shrinking. One condition at a time is now changed: the gas, the fault energy, the temperature or the size of the fault. Does the fault still shrink, and by what factor does its shrinkage change?

### The critical supersaturation

Let $C$ be the concentration of self-interstitials near the fault and $C^*$ their concentration in equilibrium with the perfect crystal at the same temperature. The supersaturation is $S=C/C^*$, so $S<1$ means undersaturation. The interstitials are dilute, uncharged and free of interaction with stress.

With $c$ the occupied fraction of interstitial sites and $e_f$ the formation free energy of one interstitial, the free energy per site is $f=c\,e_f+k_BT(c\ln c-c)$. Its derivative is the free energy of an interstitial relative to an atom of the perfect crystal:

$$\mu=\frac{df}{dc}=e_f+k_BT\ln c=k_BT\ln S .$$

The last step uses $c^*=\exp(-e_f/k_BT)$, which follows from $\mu=0$.

The fault contains one inserted {111} double layer. A primitive surface cell of this layer is spanned by $\tfrac a2(1,-1,0)$ and $\tfrac a2(0,1,-1)$, where $a$ is the cubic lattice parameter. Its area is $\sqrt3a^2/4$ and it holds two atoms, so the number of inserted atoms per area is

$$n_F=\frac{8}{\sqrt3\,a^2}.$$

Let $G>0$ be the excess free energy of the fault per area and $\Lambda$ the energy of its bounding dislocation per length, taken as independent of radius. Forming a circular fault of radius $R$ from interstitials in solution changes the free energy by

$$\Phi(R)=\pi R^2\left(G-n_Fk_BT\ln S\right)+2\pi R\Lambda .$$

Setting $d\Phi/dR=0$ gives the supersaturation at which a fault of radius $R$ is stationary:

$$S_c(R)=\exp\left[\frac{G+\Lambda/R}{n_Fk_BT}\right].$$

A large fault is one for which $\Lambda/R$ is dropped against $G$. Then

$$S_c=e^{x},\qquad x=\frac{G}{n_Fk_BT}.$$

For $S>S_c$ the free energy falls as the fault grows; for $S<S_c$ it falls as the fault shrinks. The free energy released per atom removed is

$$A=\frac{G}{n_F}-k_BT\ln S=k_BT\ln\frac{S_c}{S}.$$

### From threshold to speed

The size of the response also requires a rate law. The model lets the fault edge exchange interstitials alone, and omits recombination with vacancies in the region around the edge. The edge is treated as a straight line with core radius $r_c$. Exchange at the core is fast, so the ratio $C/C^*$ there equals $S_c$. At an outer radius $r_o\ll R$ the ratio is $S$, the value set by the surface reaction. Steady diffusion between the two radii gives

$$\frac{C(r)}{C^*}=S_c+(S-S_c)\frac{\ln(r/r_c)}{\ln(r_o/r_c)} .$$

With diffusivity $D$, the inward current per length of edge is $2\pi rD\,dC/dr$, which does not depend on $r$. Advancing the edge at speed $dR/dt$ consumes $n_F\,dR/dt$ atoms per length and time. Hence

$$\frac{dR}{dt}=-K(S_c-S),\qquad K=\frac{2\pi DC^*}{n_F\ln(r_o/r_c)} .$$

Primes mark values after a change. The response is measured by

$$\rho=\frac{S_c'-S'}{S_c-S}.$$

If $K$ is unchanged, $\rho$ is the new shrinkage speed divided by the old one. A negative $\rho$ means growth. The radii $r_c$ and $r_o$ are held fixed throughout.

### The reference state

The model has an assumed lattice parameter of 0.5 nm, an assumed fault energy of 0.06 J/m² and an assumed supersaturation under NH$_3$ of 0.5. The temperature is 1300 K. These values give $n_F=$ 1.85 × 10¹⁵ cm⁻², a fault energy per inserted atom of 20.3 meV, $x=$ 0.181 and $S_c=$ 1.20. Removal of one atom releases $A=$ 97.9 meV.

Quick predictions use the first-order form $S_c\approx1+x$. In this form the part of $S_c-S$ that comes from the fault energy is the fraction

$$q=\frac{x}{1+x-S},$$

which is 0.266 here. The remainder comes from the undersaturation $1-S$. This division predicts the responses below before the exponential is evaluated.

### Change 1: the gas

**Reasoning.** At fixed temperature the gas enters through $S$, while $S_c$ and $K$ stay the same. Suppose the NH$_3$ is replaced by an inert gas and the interstitials return to equilibrium, $S'=1$. The undersaturation is gone, but the fault energy remains. The fault should therefore keep shrinking, at about the fraction $q$ of its former speed.

Suppose instead that a different surface reaction produces a weak supersaturation, with an assumed $S'=$ 1.1. Since $e^x>1+x$, any $S'$ below $1+x=$ 1.18 lies below the threshold. The fault must still shrink, although interstitials are in excess. The first-order speed ratio is 0.119.

With a stronger assumed supersaturation of 1.5, the first-order ratio is −0.469, which predicts growth.

**Calculation.** For the inert gas,

$$\rho=\frac{S_c-1}{S_c-S},$$

which equals 0.284. For the weak supersaturation $\rho=$ 0.141, and for the strong one $\rho=$ −0.432. The sign reverses when $S'$ passes $S_c$, not when it passes 1.

### Change 2: twice the fault energy

**Reasoning.** NH$_3$ is kept on and $G$ is doubled. Each inserted atom now carries twice the fault energy, so the threshold rises and shrinkage becomes faster. The speed does not simply double, because the undersaturation part of $S_c-S$ is unaffected. To first order the speed grows by the fraction $q$, giving $\rho\approx$ 1.27.

**Calculation.** Doubling the exponent squares the threshold:

$$S_c'=S_c^2,\qquad \rho=\frac{S_c^2-S}{S_c-S}.$$

The new threshold is 1.44 and $\rho=$ 1.34. The increase exceeds the first-order estimate because the exponential is convex.

### Change 3: a higher temperature

**Reasoning.** The temperature is raised to 1400 K with $G$, $a$ and $S$ fixed. The fault energy per atom is then a smaller multiple of $k_BT$, so $S_c$ moves closer to 1. To first order it falls by $x(1-T/T')$, here 0.0129, and $\rho\approx1-q(1-T/T')$, here 0.981.

A lower threshold might suggest a weaker tendency to shrink. The energy balance says the opposite. In $A=G/n_F-k_BT\ln S$ the first term is fixed, while the second is positive for $S<1$ and grows with $T$. The energy released per removed atom must therefore rise.

**Calculation.** The two changes are

$$S_c'=S_c^{\,T/T'},\qquad A'-A=-k_B(T'-T)\ln S .$$

The threshold falls to 1.18, while $A$ rises by 5.97 meV to 104 meV. The concentration factor is $\rho=$ 0.978.

Here $\rho$ is not yet the ratio of speeds, since $K$ contains $DC^*$. Let $DC^*\propto\exp(-Q/k_BT)$ with constant $Q$. The speed ratio is then

$$\rho\,\exp\left[\frac{Q}{k_B}\left(\frac1T-\frac1{T'}\right)\right].$$

Heating accelerates shrinkage if

$$Q>\frac{k_B\ln(1/\rho)}{1/T-1/T'},$$

which is 34.9 meV for this model. For a smaller $Q$ the edge slows down, even though each removed atom releases more energy.

### Change 4: a smaller fault

**Reasoning.** The original temperature and NH$_3$ ambient are restored, but the fault now has a radius of 100 nm and an assumed line energy of 2 × 10⁻⁹ J/m. Shrinking shortens the bounding dislocation, so line tension assists the fault energy. The threshold and the speed both rise. The relevant length is $R_G=\Lambda/G$, here 33.3 nm, at which line tension contributes as much as the fault energy. To first order $\rho\approx1+qR_G/R$, here 1.09.

**Calculation.** The full threshold is

$$S_c(R)=S_c^{\,1+R_G/R},$$

which equals 1.27, and $\rho=$ 1.11. As $R$ decreases further, $S_c(R)$ increases. Within the range $r_o\ll R$, the fault therefore shrinks at an increasing speed.

### Comparison

| Condition | $S$ | Threshold | $A$ (meV) | $\rho$ |
|---|---:|---:|---:|---:|
| NH$_3$, reference | 0.5 | 1.20 | 97.9 | 1 |
| Inert gas | 1 | 1.20 | 20.3 | 0.284 |
| Weak supersaturation | 1.1 | 1.20 | 9.59 | 0.141 |
| Strong supersaturation | 1.5 | 1.20 | −25.2 | −0.432 |
| Doubled fault energy | 0.5 | 1.44 | 118 | 1.34 |
| Higher temperature | 0.5 | 1.18 | 104 | 0.978 |
| Smaller fault | 0.5 | 1.27 | 105 | 1.11 |

In the temperature row, $\rho$ is the concentration factor without the change in $K$. In the other rows it is the speed ratio.

The signs follow from one ordering. For positive $G$ and $\Lambda$, the threshold exceeds 1 at every finite temperature and radius. As long as nitridation keeps $S<1$, changes in fault energy, temperature or radius alter the speed of shrinkage but cannot turn it into growth. Growth requires a change of ambient that raises $S$ above the threshold.